# Isotropic etching of a sinusoidal silica surface: when its crests sharpen: verification in Python

```python
"""
Result under test: a silica surface y = A cos(k x), solid below, etched at equal
speed along its normal, stays smooth until the removed depth d equals the minimum
initial radius of curvature R = 1/(A k^2). It then becomes singular at the crests
only: first infinite curvature with a flat tangent, afterwards a ridge of finite angle.

Symbols: a = A k (largest initial slope), D = k d (scaled depth), u = k s (label of
an initial surface point), X = k x. Scaled heights are k y.
The etched surface is found directly from its definition: all solid within distance d
of the initial liquid is gone, so the surface is the lower envelope of discs.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

PHI = np.linspace(-np.pi / 2, np.pi / 2, 8001)


def etched(X, a, D):
    """Scaled height of the etched surface and the initial point that reached it."""
    X = np.atleast_1d(np.asarray(X, dtype=float))
    source = X[:, None] + D * np.sin(PHI)
    height = a * np.cos(source) - D * np.cos(PHI)
    rows = np.arange(len(X))
    i = np.clip(np.argmin(height, axis=1), 1, len(PHI) - 2)
    low, mid, high = height[rows, i - 1], height[rows, i], height[rows, i + 1]
    bend = np.maximum(high - 2 * mid + low, 1e-15)
    return mid - (high - low) ** 2 / (8 * bend), source[rows, i]


def ridge_source(a, D):
    """Point u in (0, pi) whose normal meets the crest line at scaled depth D."""
    return brentq(lambda u: u * np.sqrt(1 + 1 / (a * np.sin(u)) ** 2) - D,
                  1e-9, np.pi - 1e-9)


def flank_slope(a, D, step=1e-5):
    """Downward slope just beside the crest, from directly etched heights."""
    h, _ = etched([0.0, step], a, D)
    return (h[0] - h[1]) / step


# Minimum initial radius, from circles through three neighbouring surface points
for a in (0.3, 1.0, 3.0):
    u = np.linspace(-np.pi, np.pi, 2001)
    e = 1e-3
    p, q, r = [np.array([u + j * e, a * np.cos(u + j * e)]) for j in (-1, 0, 1)]
    v, w = q - p, r - q
    cross = v[0] * w[1] - v[1] * w[0]
    curvature = -2 * cross / (np.hypot(*v) * np.hypot(*w) * np.hypot(*(r - p)))
    assert abs(curvature.max() / a - 1) < 1e-3
    assert abs(u[np.argmax(curvature)]) < 0.01
    assert abs(curvature.min() / a + 1) < 1e-3

# Rays along normals reproduce the directly etched surface before the critical depth
ray_error = 0.0
for a in (0.3, 1.0, 3.0):
    D = 0.9 / a
    u = np.linspace(-np.pi, np.pi, 101)
    W = np.sqrt(1 + (a * np.sin(u)) ** 2)
    h, _ = etched(u - D * a * np.sin(u) / W, a, D)
    ray_error = max(ray_error, np.max(np.abs(h - (a * np.cos(u) - D / W))))
assert ray_error < 1e-6

# Crest radius shrinks as R - d, trough radius grows as R + d (here a = 1, R = 1)
for D in (0.25, 0.5, 0.75):
    e = 0.01
    for centre, sign in ((0.0, -1), (np.pi, 1)):
        h, _ = etched([centre - e, centre, centre + e], 1.0, D)
        radius = sign * e ** 2 / (h[0] - 2 * h[1] + h[2])
        assert abs(radius / (1 + sign * D) - 1) < 5e-3

# Onset: smallest depth at which an off-crest point reaches the crest line first
onset_error = 0.0
u_grid = np.geomspace(1e-3, 10, 6000)
for a in (0.1, 0.3, 1.0, 3.0):
    lower, upper = 0.3 / a, 3 / a
    for _ in range(50):
        D = 0.5 * (lower + upper)
        u = u_grid[u_grid < D]
        gain = -2 * a * np.sin(u / 2) ** 2 + u ** 2 / (D + np.sqrt(D ** 2 - u ** 2))
        if gain.min() < 0:
            upper = D
        else:
            lower = D
    onset_error = max(onset_error, abs(upper * a - 1))
assert onset_error < 1e-5

# No break anywhere before onset; afterwards exactly one break per period, at the crest
n = 500
X = -np.pi + (np.arange(n) + 0.5) * 2 * np.pi / n
jump_before = np.diff(etched(X, 1.0, 0.9)[1])
jump_after = np.diff(etched(X, 1.0, 1.2)[1])
assert jump_before.max() < 0.13
assert np.argmax(jump_after) == n // 2 - 1 and jump_after.max() > 1.0
assert np.delete(jump_after, n // 2 - 1).max() < 0.13

# Shape at the critical depth: drop proportional to |X|^(4/3), with its prefactor
a = 1.0
h, _ = etched([0.0, 1e-5, 1e-4], a, 1 / a)
drop = h[0] - h[1:]
exponent = np.log10(drop[1] / drop[0])
b = 1 + 3 * a ** 2
assert abs(exponent - 4 / 3) < 0.01
assert abs(drop[1] / (a * b / 8 * (6e-4 / b) ** (4 / 3)) - 1) < 0.02

# Ridge slope and height after onset, also at depths reaching neighbouring periods
for a, ratio in ((0.3, 1.5), (1.0, 1.2), (1.0, 2.0), (1.0, 5.0), (3.0, 4.0)):
    D = ratio / a
    uc = ridge_source(a, D)
    m = a * np.sin(uc)
    assert abs(flank_slope(a, D) - m) < 2e-3
    assert abs(etched(0.0, a, D)[0][0]
               - (a * np.cos(uc) - D / np.sqrt(1 + m ** 2))) < 1e-6
assert abs(flank_slope(1.0, 1.01) / np.sqrt(6 * 0.01 / 4) - 1) < 0.05

# Depth of the sharpest ridge, by scanning directly etched slopes
scan = np.linspace(1.8, 2.7, 91)
slopes = np.array([flank_slope(1.0, D) for D in scan])
assert abs(scan[np.argmax(slopes)] - np.pi / 2 * np.sqrt(2)) < 0.03
assert abs(slopes.max() - 1.0) < 2e-3

# Worked example: ripple on fused silica in buffered HF (rough typical values)
wavelength, amplitude, rate = 2000.0, 100.0, 100.0      # nm, nm, nm/min
k = 2 * np.pi / wavelength
a = amplitude * k
R = 1 / (amplitude * k ** 2)
d_sharp = np.pi / 2 * np.sqrt(1 + 1 / a ** 2) / k

print(f"wavelength {wavelength:.0f} nm, amplitude {amplitude:.0f} nm")
print(f"etch rate {rate:.0f} nm/min")
print(f"wavenumber k = {k:.6f} 1/nm")
print(f"largest initial slope a = {a:.4f}")
print(f"minimum initial radius = critical depth R = {R:.1f} nm")
print(f"time to critical depth = {R / rate:.2f} min")
for ratio in (0.5, 0.9, 1.0, 1.1, 1.5, 2.0, 4.0):
    d = ratio * R
    if ratio <= 1:
        crest, m = amplitude - d, 0.0
        uc = 0.0
    else:
        uc = ridge_source(a, k * d)
        m = a * np.sin(uc)
        crest = amplitude * np.cos(uc) - d / np.sqrt(1 + m ** 2)
    relief = crest + amplitude + d
    direct = etched([0.0, np.pi], a, k * d)[0] / k
    assert abs(direct[0] - direct[1] - relief) < 0.01
    line = f"d/R={ratio:.1f}: d={d:.1f} nm, relief={relief:.1f} nm"
    if ratio < 1:
        line += f", crest radius={R - d:.1f} nm"
    if ratio > 1:
        angle = 180 - 2 * np.degrees(np.arctan(m))
        line += f", u_c={uc:.3f} rad, slope={m:.4f}, angle={angle:.1f} deg"
    print(line)
print(f"sharpest ridge at d = {d_sharp:.1f} nm = {d_sharp / R:.3f} R")
print(f"its included angle = {180 - 2 * np.degrees(np.arctan(a)):.1f} deg")
b = 1 + 3 * a ** 2
for x in (10.0, 100.0):
    fall = (etched(0.0, a, k * R)[0][0] - etched(k * x, a, k * R)[0][0]) / k
    law = a * b / 8 * (6 * k * x / b) ** (4 / 3) / k
    print(f"at d=R, {x:.0f} nm from crest: drop {fall:.3f} nm, 4/3 law {law:.3f} nm")

# Neglected: rate v(1 + ell*curvature), with ell from a rough surface energy
temperature = 298.0                                      # K
surface_energy = 0.3                                     # J/m2, rough
molar_volume = 60.08e-3 / 2200.0                         # m3/mol, fused silica
ell = surface_energy * molar_volume / (const.R * temperature) * 1e9   # nm
N = 1024
dx = wavelength / N


def descent(h, length):
    """Height change per unit depth when the rate grows with surface curvature."""
    left, right = np.roll(h, 1), np.roll(h, -1)
    s2 = 1 + ((right - left) / (2 * dx)) ** 2
    return -np.sqrt(s2) + length * (right - 2 * h + left) / dx ** 2 / s2


def rounded_surface(length):
    """Crest radius and relief in nm at removed depths R and 2R."""
    height = amplitude * np.cos(k * dx * np.arange(N))
    steps = int(np.ceil(R / 0.5))
    dd = R / steps
    states = []
    for _ in range(2):
        for _ in range(steps):
            k1 = descent(height, length)
            k2 = descent(height + dd / 2 * k1, length)
            k3 = descent(height + dd / 2 * k2, length)
            k4 = descent(height + dd * k3, length)
            height = height + dd / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
        crest_radius = dx ** 2 / (2 * height[0] - height[1] - height[-1])
        states.append((crest_radius, height[0] - height[N // 2]))
    return states


m2 = a * np.sin(ridge_source(a, 2 * k * R))
lengths = [ell, ell / 2, ell / 4]
runs = [rounded_surface(length) for length in lengths]
laws = [length / (np.sqrt(1 + m2 ** 2) - 1) for length in lengths]
# Relative shortfall of the crest curvature at 2R against the leading-order law.
# It must fall in proportion to the curvature length and extrapolate to zero; the
# tolerances leave room for the terms of second order in that length.
shortfall = [1 - law / run[1][0] for law, run in zip(laws, runs)]
limit = 2 * shortfall[2] - shortfall[1]
assert 0.4 < shortfall[2] / shortfall[1] < 0.6
assert abs(limit) < 0.015

print(f"surface energy {surface_energy:.1f} J/m2, temperature {temperature:.0f} K")
print(f"curvature length ell = {ell:.2f} nm, ell/R = {ell / R:.5f}")
for ratio, (crest_radius, relief) in zip((1, 2), runs[0]):
    print(f"with ell, d={ratio}R: crest radius {crest_radius:.1f} nm, "
          f"relief {relief:.1f} nm")
for length, law, run, lack in zip(lengths, laws, runs, shortfall):
    print(f"length {length:.2f} nm, d=2R: radius {run[1][0]:.1f} nm, "
          f"law {law:.1f} nm, curvature shortfall {100 * lack:.1f} %")
print(f"shortfall extrapolated to zero length = {100 * limit:.2f} %")

# Neglected: depletion of reactant; six HF consumed per SiO2
diffusivity, reactant, layer = 1e-9, 3000.0, 50e-6       # m2/s, mol/m3, m; rough
flux = 6 * rate * 1e-9 / 60 / molar_volume               # mol/(m2 s)
relief_loss = flux * 2 * amplitude * 1e-9 / diffusivity / reactant
layer_loss = flux * layer / diffusivity / reactant
print(f"diffusivity {diffusivity * 1e4:.0e} cm2/s, reactant {reactant / 1000:.0f} mol/L")
print(f"HF flux consumed = {flux:.2e} mol/(m2 s)")
print(f"relative depletion across relief = {relief_loss:.1e}")
print(f"crest-trough depth difference from it at R = {relief_loss * R:.3f} nm")
print(f"relative depletion across {layer * 1e6:.0f} um stagnant layer = {layer_loss:.4f}")

# Neglected: temperature drift, which changes the time but not the critical depth
activation = 0.4                                         # eV, rough
kT_eV = const.k / const.e
gain = np.exp(activation / kT_eV * (1 / temperature - 1 / (temperature + 1))) - 1
print(f"activation energy {activation:.1f} eV: rate rises {100 * gain:.1f} % per K")

print(f"test: largest ray-versus-disc height error = {ray_error:.1e} (scaled)")
print(f"test: largest relative error of onset depth = {onset_error:.1e}")
print(f"test: exponent of critical profile = {exponent:.4f}")
print("all assertions hold")
```

Printed output:

```
wavelength 2000 nm, amplitude 100 nm
etch rate 100 nm/min
wavenumber k = 0.003142 1/nm
largest initial slope a = 0.3142
minimum initial radius = critical depth R = 1013.2 nm
time to critical depth = 10.13 min
d/R=0.5: d=506.6 nm, relief=200.0 nm, crest radius=506.6 nm
d/R=0.9: d=911.9 nm, relief=200.0 nm, crest radius=101.3 nm
d/R=1.0: d=1013.2 nm, relief=200.0 nm
d/R=1.1: d=1114.5 nm, relief=199.0 nm, u_c=0.672 rad, slope=0.1957, angle=157.9 deg
d/R=1.5: d=1519.8 nm, relief=183.8 nm, u_c=1.415 rad, slope=0.3104, angle=145.5 deg
d/R=2.0: d=2026.4 nm, relief=159.9 nm, u_c=1.844 rad, slope=0.3025, angle=146.3 deg
d/R=4.0: d=4052.8 nm, relief=98.7 nm, u_c=2.463 rad, slope=0.1972, angle=157.7 deg
sharpest ridge at d = 1668.2 nm = 1.646 R
its included angle = 145.1 deg
at d=R, 10 nm from crest: drop 1.213 nm, 4/3 law 1.239 nm
at d=R, 100 nm from crest: drop 23.744 nm, 4/3 law 26.695 nm
surface energy 0.3 J/m2, temperature 298 K
curvature length ell = 3.31 nm, ell/R = 0.00326
with ell, d=1R: crest radius 192.9 nm, relief 190.3 nm
with ell, d=2R: crest radius 79.9 nm, relief 152.8 nm
length 3.31 nm, d=2R: radius 79.9 nm, law 73.9 nm, curvature shortfall 7.5 %
length 1.65 nm, d=2R: radius 38.3 nm, law 36.9 nm, curvature shortfall 3.5 %
length 0.83 nm, d=2R: radius 18.8 nm, law 18.5 nm, curvature shortfall 1.7 %
shortfall extrapolated to zero length = -0.11 %
diffusivity 1e-05 cm2/s, reactant 3 mol/L
HF flux consumed = 3.66e-04 mol/(m2 s)
relative depletion across relief = 2.4e-05
crest-trough depth difference from it at R = 0.025 nm
relative depletion across 50 um stagnant layer = 0.0061
activation energy 0.4 eV: rate rises 5.3 % per K
test: largest ray-versus-disc height error = 2.5e-11 (scaled)
test: largest relative error of onset depth = 2.3e-06
test: exponent of critical profile = 1.3334
all assertions hold
```
